# The CIS(D) Correction and Its Use in Double-Hybrid Excitation Energies, part 2

We seek the second-order correction $\Delta$ to a CIS excitation energy $\omega$, and its use in a double hybrid. Hartree atomic units and real spin orbitals are used, with $i,j,k,l,m$ occupied and $a,b,c,d,e$ virtual in the closed-shell determinant $|0\rangle$. Integrals, generically $g$, are $\langle pq\|rs\rangle=(pr|qs)-(ps|qr)$; braces denote normal order with respect to $|0\rangle$. The model Hamiltonian is

$$H(\lambda)=H_0+\lambda W,\qquad H_0=\sum_p\varepsilon_p\{\hat p^\dagger\hat p\},\qquad W=\tfrac14\sum_{pqrs}\langle pq\|rs\rangle\{\hat p^\dagger\hat q^\dagger\hat s\,\hat r\}.$$

With canonical Hartree–Fock orbitals and $\lambda=1$ this is the true Hamiltonian minus the Hartree–Fock energy. The excitation operators $\tau_\mu$ include $\tau_i^a=\hat a^\dagger\hat i$ and $\tau_{ij}^{ab}=\hat a^\dagger\hat b^\dagger\hat j\,\hat i$, with gaps $D_i^a=\varepsilon_a-\varepsilon_i$ and $D_{ij}^{ab}=\varepsilon_a+\varepsilon_b-\varepsilon_i-\varepsilon_j$.

The ground state is $e^T|0\rangle$; $T_1$ denotes singles in $T$, with amplitudes $t_i^a$. In the model $T=\lambda T_2+O(\lambda^2)$, with

$$T_2=\tfrac14\sum t_{ij}^{ab}\,\tau_{ij}^{ab},\qquad t_{ij}^{ab}=-\frac{\langle ab\|ij\rangle}{D_{ij}^{ab}}.$$

Exact excitation energies $\Omega$ are eigenvalues of $A_{\mu\nu}=\langle\mu|[\bar H,\tau_\nu]|0\rangle$, where $\bar H=e^{-T}He^{T}$; blocks $A_{11}$, $A_{12}$, $A_{21}$ are labelled by excitation level. Folding in the doubles gives the singles matrix $C+\lambda^2M(\Omega)+O(\lambda^3)$, where $C_{ia,jb}=D_i^a\delta_{ij}\delta_{ab}+\lambda\langle aj\|ib\rangle$ is the CIS matrix. With $Cx=\omega x$, $x^{T}x=1$ and $U=\sum x_i^a\,\hat a^\dagger\hat i$,

$$\Omega=\omega+\lambda^2\Delta+O(\lambda^3),\qquad\Delta=x^TM(\omega)\,x=\Delta_{\rm dir}+\Delta_{\rm ind},$$

$$\Delta_{\rm dir}=-\frac14\sum_{ijab}\frac{(u_{ij}^{ab})^2}{D_{ij}^{ab}-\omega},$$

$$u_{ij}^{ab}=\sum_c\left[\langle ab\|cj\rangle x_i^c-\langle ab\|ci\rangle x_j^c\right]+\sum_k\left[\langle ka\|ij\rangle x_k^b-\langle kb\|ij\rangle x_k^a\right],$$

$$\Delta_{\rm ind}=\sum_{ia}x_i^a\,v_i^a,\qquad v_i^a=\sum_bR_{ab}\,x_i^b+\sum_jR_{ij}\,x_j^a+\sum_{kc}t_{ik}^{ac}z_{kc},$$

$$R_{ab}=-\tfrac12\sum_{jkc}\langle jk\|bc\rangle t_{jk}^{ac},\qquad R_{ij}=-\tfrac12\sum_{kbc}\langle jk\|bc\rangle t_{ik}^{bc},$$

with $z_{kc}=\sum_{jb}\langle jk\|bc\rangle x_j^b$. The three contributions to $\Delta_{\rm ind}$ are, in order, $\Delta_{vv}$, $\Delta_{oo}$ and $\Delta_z$. For a single excited determinant, $\Delta_{\rm ind}$ is the ground-state pair correlation that the excitation blocks. The second-order ground-state energy $E_2=\tfrac14\sum\langle jk\|bc\rangle t_{jk}^{bc}$ cancels exactly from it.

For a closed shell the amplitudes are $x_{i\alpha}^{a\alpha}=X_{ia}/\sqrt2$ and $x_{i\beta}^{a\beta}=\pm X_{ia}/\sqrt2$, with the upper sign for a singlet, the lower for the $M_S=0$ triplet, and $\sum X_{ia}^2=1$. Since $\Delta$ is quadratic in $x$, a vector normalised in any other way rescales the whole correction. The matrices $R$ are spin diagonal and equal for both spins, so $\Delta_{vv}$ and $\Delta_{oo}$ depend on the multiplicity only through $X$. In spatial orbitals $z_{k\alpha c\alpha}=\sum X_{jb}[(1\pm1)(jb|kc)-(jc|kb)]/\sqrt2$ and $z_{k\beta c\beta}=\pm z_{k\alpha c\alpha}$. The amplitudes enter as $t_{i\alpha k\alpha}^{a\alpha c\alpha}\pm t_{i\alpha k\beta}^{a\alpha c\beta}=-[(1\pm1)(ia|kc)-(ic|ka)]/D_{ik}^{ac}$. For one spatial configuration, the two spins of $i$ cancelling the factor $\tfrac12$ from $(1/\sqrt2)^2$, $\Delta_z$ is $-\sum_{kc}[2(ia|kc)-(ic|ka)]^2/D_{ik}^{ac}$ for the singlet and $-\sum_{kc}(ic|ka)^2/D_{ik}^{ac}$ for the triplet.

Size intensivity follows from the index structure. Take two distant fragments with localised orbitals and $x$ on fragment A. An integral $(pr|qs)$ needs $p,r$ on one fragment and $q,s$ on one fragment. In $u$, $R$, $z$ and $t$ any pair that could sit on fragment B is an occupied–virtual product, which carries no net charge because the orbitals are orthogonal, so its interaction with A decays with distance. Every integral in $\Delta$ shares an index with $x$, directly or through the other integral, and all indices are confined to A. The one unlinked quantity, $E_2$, cancelled exactly. This is what is lost if Rayleigh–Schrödinger theory is applied to the CIS state with true triples denominators: a pair excitation on B then contributes $-g_B^2\sum (x_i^a)^2/(D_B+D_i^a-\omega)$, which differs from the ground-state value $-g_B^2/D_B$ because $\omega\ne D_i^a$ at finite coupling, and the excitation energy of A depends on B.

A double hybrid has the exchange–correlation energy $a_xE_x^{\rm HF}+(1-a_x)E_x^{\rm GGA}+(1-a_c)E_c^{\rm GGA}+a_cE_2$. For B2PLYP the GGA parts are B88 and LYP, with $a_x=0.53$ and $a_c=0.27$. The orbitals and energies $\varepsilon_p$ are obtained self-consistently without the $E_2$ term, which is added afterwards. The double-hybrid scheme for excitation energies follows the same two steps. In the Tamm–Dancoff variant, the only one considered here, one diagonalises

$$A^{\rm TDA}_{ia,jb}=D_i^a\delta_{ij}\delta_{ab}+(ai|jb)-a_x(ab|ji)+(ai|f_{xc}|jb),$$

where $f_{xc}$ is the adiabatic kernel of the scaled GGA parts, and sets

$$\omega_{\rm DH}=\omega_{\rm TDA}+a_c\left(\Delta_{\rm dir}+\Delta_{\rm ind}\right),$$

with the formulas above evaluated from the hybrid orbitals and energies, the TDA vector and $\omega=\omega_{\rm TDA}$. For $a_x=a_c=1$ the GGA parts vanish, $(ai|jb)-(ab|ji)=\langle aj\|ib\rangle$, and the scheme is CIS(D). For $a_c=0$ it is TDA with an ordinary hybrid. In between it is an ansatz, neither a perturbation theorem nor the linear response of the double-hybrid energy, and it departs from the derivation in three places. A factor $a_c\neq1$ rescales a correction that enters the derivation with factor one. The pair $(\omega,x)$ is an eigenpair of $A^{\rm TDA}$ and not of $C$, so the step $x^TC=\omega x^T$ does not apply. Also, in hybrid orbitals the true Hamiltonian is a constant plus $H_0+F'+W$, where $F'=\sum(f^{\rm HF}_{pq}-\varepsilon_p\delta_{pq})\{\hat p^\dagger\hat q\}$ and $f^{\rm HF}$ is the Hartree–Fock operator built from those orbitals. If $F'$ is counted as first order, its occupied–occupied and virtual–virtual parts enter $A_{11}$ already at first order, where the ansatz puts $A^{\rm TDA}$ in place of the whole singles matrix. Its occupied–virtual part produces singles amplitudes $t_i^a=-f^{\rm HF}_{ai}/D_i^a$ at first order, hence second-order terms $[[W+F',T_1],\tau]$ in $A_{11}$, and it adds to $A_{12}$; it does not add to $A_{21}$, since its raising part commutes with $\tau$. All these occupied–virtual contributions are dropped. What the ansatz keeps is a clear role for each part: $\Delta_{\rm ind}$ is a static correction to the singles matrix, and $\Delta_{\rm dir}$ is the expectation value of a frequency-dependent kernel with poles at the $D_{ij}^{ab}$, something an adiabatic $f_{xc}$ cannot have. It is evaluated once, at $\omega_{\rm TDA}$, so the method shifts existing roots and produces no doubly excited states.

The formulas were checked numerically on water with the chosen geometry $r_{\rm OH}=1.81$ bohr and angle $104.5^\circ$, in the STO-3G basis, where the $M_S=0$ space has 441 determinants and the Hamiltonian and $W$ were built as explicit matrices, with $U$ and $T_2$ applied to determinants as operator strings. The determinant Hamiltonian gave a ground-state energy of $-75.01257817$ Eh, equal to an independent full-CI value. The elements $u_{ij}^{ab}$, the direct term and the quantity $\langle0|U^\dagger WT_2U|0\rangle-E_2$ were evaluated from these matrices and compared with the orbital formulas for a singlet, a triplet and a random vector, in both Hartree–Fock and hybrid orbitals. For the third singlet in hybrid orbitals, with the TDA vector, both routes gave $-0.04585657$ Eh and $0.02929421$ Eh; for the random vector, which has a component on every spin-conserving single excitation, both gave $-0.02148948$ Eh and $0.02670501$ Eh. The order of the error was tested by diagonalising $H_0+\lambda W$ exactly and subtracting $\omega+\lambda^2\Delta$, with the CIS pair of the model at each $\lambda$. For the lowest singlet in Hartree–Fock orbitals the residual was $-1.844\times10^{-8}$ Eh at $\lambda=0.01$ and $-2.309\times10^{-9}$ Eh at $\lambda=0.005$, a ratio close to 8. The power was 3.00 for the three lowest singlets in both orbital sets and fell to 1.99–2.00 when $\Delta_{\rm ind}$ was omitted. In hybrid orbitals this confirms the theorem for the model Hamiltonian and says nothing about the ansatz. The cubic coefficient implied by the first residual is $-1.844\times10^{-8}/10^{-6}\approx-0.018$ Eh, larger in size than the correction for that state at full coupling, $-0.0297675+0.0172262=-0.0125413$ Eh: $\Delta$ is a difference of two larger terms, and correctness through second order does not guarantee accuracy at $\lambda=1$. Adding an H$_2$ molecule at 200 bohr changed $E_2$ from $-0.0355456$ to $-0.0487035$ Eh and left both parts of $\Delta$ unchanged in all seven decimals.

One coincidence in these numbers has a symmetry cause. In Hartree–Fock orbitals the lowest triplet has $\Delta_{\rm ind}=0.01722623$ Eh, the same as the lowest singlet. In this basis the highest occupied orbital is the only one odd under reflection in the molecular plane, and both states are the pure excitation from it to the lowest virtual, the only single of that spatial symmetry. The $R$ terms are then identical, and in $\Delta_z$ symmetry leaves only $k=i$, $c=a$, for which $[2(ia|ia)-(ia|ia)]^2=(ia|ia)^2$.

The worked example is the same molecule in the 6-31G* basis with all electrons correlated; the singles matrices were built in full and diagonalised. The d shell is taken in spherical form (five functions); with six Cartesian functions the final S1 energies below fall by about 0.05 eV. The basis has no diffuse functions, which the low states of water need, so the numbers illustrate the correction and are not predictions of the spectrum: in aug-cc-pVDZ the final S1 energy is 6.95 eV for TDA-B2PLYP and 6.97 eV for CIS(D), against 8.30 and 8.64 eV here, and the TDA-B2PLYP singlet–triplet gap is 0.34 eV against 0.76 eV. Sums below can differ from the tabulated values by one unit in the last digit through rounding, and 1 Eh is 27.211386 eV. The hybrid calculation gives $\varepsilon_{\rm HOMO}=-0.377139$ Eh and $\varepsilon_{\rm LUMO}=0.127510$ Eh, a gap of $0.504649$ Eh. The lowest singlet has $\omega_{\rm TDA}=0.320107$ Eh (8.711 eV) and weight 0.9955 on HOMO→LUMO. The smallest double gap promotes both HOMO electrons to the LUMO, so the smallest denominator is $2\times0.504649-0.320107=0.6892$ Eh, far from a pole. That double is totally symmetric while this singlet is odd under reflection in the molecular plane, so its $u$ vanishes and the number is only a lower bound on the denominators that contribute. The parts are

$$\Delta_{\rm ind}=0.019986+0.059605-0.001999=0.077592\ \text{Eh},\qquad\Delta_{\rm dir}=-0.132916\ \text{Eh},$$

in the order $\Delta_{vv},\Delta_{oo},\Delta_z$, so $\Delta=-0.055325$ Eh, $a_c\Delta=0.27\times(-0.055325)=-0.014938$ Eh ($-0.406$ eV), and

$$\omega_{\rm DH}=0.320107-0.014938=0.305169\ \text{Eh}=8.304\ \text{eV}.$$

Omitting the indirect term would give a shift of $0.27\times(-0.132916)=-0.035887$ Eh, more than twice the correct one. Omitting the subtraction of $E_2=-0.222060$ Eh would add a spurious $-0.059956$ Eh that grows with the size of the system. For TDA-B2PLYP the four states give, with $\Delta$ unscaled:

| state | $\omega$ (eV) | $\Delta_{\rm dir}$ (Eh) | $\Delta_{\rm ind}$ (Eh) | $\Delta$ (Eh) | final (eV) |
|---|---|---|---|---|---|
| S1 | 8.711 | −0.132916 | 0.077592 | −0.055325 | 8.304 |
| S2 | 10.622 | −0.120832 | 0.085397 | −0.035434 | 10.361 |
| S3 | 11.358 | −0.135366 | 0.077705 | −0.057661 | 10.934 |
| T1 | 7.855 | −0.120067 | 0.077596 | −0.042471 | 7.543 |

With Hartree–Fock orbitals (gap $0.712123$ Eh, $E_2=-0.186232$ Eh) and the full correction, CIS(D) gives:

| state | $\omega$ (eV) | $\Delta_{\rm dir}$ (Eh) | $\Delta_{\rm ind}$ (Eh) | $\Delta$ (Eh) | final (eV) |
|---|---|---|---|---|---|
| S1 | 9.633 | −0.101763 | 0.065266 | −0.036498 | 8.640 |
| S2 | 11.457 | −0.092706 | 0.071699 | −0.021007 | 10.885 |
| S3 | 12.410 | −0.102340 | 0.064892 | −0.037448 | 11.391 |
| T1 | 8.654 | −0.092038 | 0.065258 | −0.026780 | 7.925 |

The blocking picture is visible in the parts. $\Delta_{oo}=\sum R_{ij}\sum_ax_i^ax_j^a$ depends only on where the hole is, and S1, S2 and T1, which all empty the HOMO, have $0.059605$, $0.059604$ and $0.059592$ Eh, while S3, which empties HOMO−1, has $0.061591$ Eh. $\Delta_{vv}=\sum R_{ab}\sum_ix_i^ax_i^b$ depends only on how the particle is spread over the virtual orbitals, and small admixtures count through the off-diagonal $R_{ab}$: $0.019986$ Eh for S1 and $0.019184$ Eh for S3, both into the LUMO, against $0.027908$ Eh for S2, into LUMO+1. S1 and T1 have almost the same $\Delta_{\rm ind}$, but here by compensation, the triplet's larger $\Delta_{vv}$ ($0.021378$ Eh) being offset by a more negative $\Delta_z$ ($-0.003374$ Eh). The singlet–triplet gap is thus changed by the direct term, from $8.711-7.855=0.856$ eV to $8.304-7.543=0.761$ eV.

Every piece is larger in the hybrid orbitals, which have the smaller gap, but unequally. For S1 the indirect term grows by $0.077592/0.065266=1.19$, close to the factor for $E_2$ ($0.222060/0.186232=1.19$), and both are built from the amplitudes $t$; the agreement is not exact (in aug-cc-pVDZ the two factors are 1.18 and 1.20, while the direct term grows by 1.36 and $\Delta$ by 1.55); the parts $\Delta_{vv}$ and $\Delta_{oo}$ grow by $0.019986/0.016441=1.22$ and $0.059605/0.050501=1.18$. The direct term grows by $0.132916/0.101763=1.31$; both its denominators $D-\omega$ and its numerators $u$ change between the two calculations, and their effects were not separated. The difference $\Delta$ grows by $0.055325/0.036498=1.52$. A scale factor $a_c$ chosen for ground-state energies therefore multiplies a quantity that changes differently from $E_2$ between the two calculations, and nothing in the derivation makes it the right factor for $\Delta$. The neglected occupied–virtual coupling is not negligible by inspection either: the largest $|f^{\rm HF}_{ia}|$ is $2.99\times10^{-2}$ Eh in the hybrid orbitals, against $5.11\times10^{-9}$ Eh, the convergence noise, in Hartree–Fock orbitals, and the largest dropped singles amplitude $|f^{\rm HF}_{ai}|/D_i^a$ is $0.0095$. For S1 the dropped $T_1$ term and the addition to $A_{12}$ amount, unscaled, to about $+0.0035$ and $+0.0032$ Eh, to be set against $\Delta=-0.055$ Eh and $a_c\Delta=-0.015$ Eh.

The conditions of failure can be read from the assumptions. When $\omega$ approaches some $D_{ij}^{ab}$ with $u_{ij}^{ab}\neq0$, the direct term diverges and changes sign across the pole; the smaller hybrid gaps bring this about at lower energy than in CIS(D), and it affects high roots and small-gap systems first. When two roots of the same symmetry are closer than the off-diagonal elements of $a_cM$, the vector cannot be held fixed, and the matrix must be diagonalised in the near-degenerate space, which matters near avoided crossings. When the gap closes, as on bond breaking, $t$ itself diverges and takes $\Delta_{\rm ind}$ with it. A state dominated by double excitations has no parent among the TDA roots and is absent from the spectrum.

## Numbers as computed

```
inputs: R(OH) = 1.81 bohr, angle = 104.5 deg, a_x = 0.53, a_c = 0.27, 1 Eh = 27.211386 eV
TESTS: water STO-3G, 441 determinants
determinant FCI energy = -75.01257817 Eh (agrees with PySCF)
HF S3: dir -0.03104249 (det -0.03104249), ind 0.02327450 (det 0.02327450) Eh
HF T1: dir -0.01988843 (det -0.01988843), ind 0.01722623 (det 0.01722623) Eh
HF random: dir -0.01788979 (det -0.01788979), ind 0.01898133 (det 0.01898133) Eh
HF singlet 1: residual -1.844e-08 Eh (lam 0.01), -2.309e-09 Eh (0.005), power 3.00; without ind 1.99
HF singlet 2: residual -1.360e-08 Eh (lam 0.01), -1.701e-09 Eh (0.005), power 3.00; without ind 2.00
HF singlet 3: residual -1.682e-08 Eh (lam 0.01), -2.106e-09 Eh (0.005), power 3.00; without ind 1.99
KS S3: dir -0.04585657 (det -0.04585657), ind 0.02929421 (det 0.02929421) Eh
KS T1: dir -0.02770165 (det -0.02770165), ind 0.02170331 (det 0.02170331) Eh
KS random: dir -0.02148948 (det -0.02148948), ind 0.02670501 (det 0.02670501) Eh
KS singlet 1: residual -2.833e-08 Eh (lam 0.01), -3.548e-09 Eh (0.005), power 3.00; without ind 1.99
KS singlet 2: residual -2.319e-08 Eh (lam 0.01), -2.903e-09 Eh (0.005), power 3.00; without ind 2.00
KS singlet 3: residual -2.707e-08 Eh (lam 0.01), -3.390e-09 Eh (0.005), power 3.00; without ind 1.99
water: S1 dir -0.0297675, ind 0.0172262, E2 -0.0355456 Eh
water + H2 at 200 bohr: S1 dir -0.0297675, ind 0.0172262, E2 -0.0487035 Eh
EXAMPLE: water 6-31G*, all electrons, DFT grid level 2
CIS(D): E_SCF -76.009108, HOMO -0.497553, LUMO 0.214570, gap 0.712123 Eh
 S1: w 0.354020 Eh (9.633 eV), HOMO-0->LUMO+0 weight 0.9844, min(D)-w 1.0702 Eh
     dir -0.101763, ind 0.065266 = vv 0.016441 + oo 0.050501 + z -0.001676 Eh
     Delta -0.036498, scaled -0.036498 Eh (-0.993 eV), final 0.317523 Eh (8.640 eV)
 S2: w 0.421023 Eh (11.457 eV), HOMO-0->LUMO+1 weight 0.9702, min(D)-w 1.0032 Eh
     dir -0.092706, ind 0.071699 = vv 0.022944 + oo 0.050500 + z -0.001745 Eh
     Delta -0.021007, scaled -0.021007 Eh (-0.572 eV), final 0.400016 Eh (10.885 eV)
 S3: w 0.456070 Eh (12.410 eV), HOMO-1->LUMO+0 weight 0.9722, min(D)-w 0.9682 Eh
     dir -0.102340, ind 0.064892 = vv 0.015396 + oo 0.051955 + z -0.002460 Eh
     Delta -0.037448, scaled -0.037448 Eh (-1.019 eV), final 0.418622 Eh (11.391 eV)
 T1: w 0.318029 Eh (8.654 eV), HOMO-0->LUMO+0 weight 0.9731, min(D)-w 1.1062 Eh
     dir -0.092038, ind 0.065258 = vv 0.017631 + oo 0.050477 + z -0.002850 Eh
     Delta -0.026780, scaled -0.026780 Eh (-0.729 eV), final 0.291249 Eh (7.925 eV)
 E2 -0.186232, scaled -0.186232, max|f_ia(HF form)| 5.11e-09 Eh
TDA-B2PLYP: E_SCF -76.273361, HOMO -0.377139, LUMO 0.127510, gap 0.504649 Eh
 S1: w 0.320107 Eh (8.711 eV), HOMO-0->LUMO+0 weight 0.9955, min(D)-w 0.6892 Eh
     dir -0.132916, ind 0.077592 = vv 0.019986 + oo 0.059605 + z -0.001999 Eh
     Delta -0.055325, scaled -0.014938 Eh (-0.406 eV), final 0.305169 Eh (8.304 eV)
 S2: w 0.390337 Eh (10.622 eV), HOMO-0->LUMO+1 weight 0.9907, min(D)-w 0.6190 Eh
     dir -0.120832, ind 0.085397 = vv 0.027908 + oo 0.059604 + z -0.002115 Eh
     Delta -0.035434, scaled -0.009567 Eh (-0.260 eV), final 0.380770 Eh (10.361 eV)
 S3: w 0.417386 Eh (11.358 eV), HOMO-1->LUMO+0 weight 0.9763, min(D)-w 0.5919 Eh
     dir -0.135366, ind 0.077705 = vv 0.019184 + oo 0.061591 + z -0.003070 Eh
     Delta -0.057661, scaled -0.015568 Eh (-0.424 eV), final 0.401818 Eh (10.934 eV)
 T1: w 0.288656 Eh (7.855 eV), HOMO-0->LUMO+0 weight 0.9897, min(D)-w 0.7206 Eh
     dir -0.120067, ind 0.077596 = vv 0.021378 + oo 0.059592 + z -0.003374 Eh
     Delta -0.042471, scaled -0.011467 Eh (-0.312 eV), final 0.277189 Eh (7.543 eV)
 E2 -0.222060, scaled -0.059956, max|f_ia(HF form)| 2.99e-02 Eh
```
